\section*{Interlayer couplings of SiC from the energies of four polytypes}

\section*{Question}

I want to describe the stacking of silicon carbide by a reference energy $E_0$ and three interlayer couplings $J_1,J_2,J_3$. I have one total energy per bilayer for each of 3C, 2H, 4H and 6H, so there should be four equations for four unknowns. I am stuck on three points.

First, I don't trust my counting of the coefficients, especially for 6H. Second, the solution reproduces my four energies perfectly, and I can't tell whether that says anything in favour of the model. Third, $J_3$ comes out small, and I don't know whether to believe it.

To practise, I use round trial energies at the rough scale of SiC polytype differences, in meV per bilayer relative to 3C: $0$ for 3C, $+6.0$ for 2H, $-2.4$ for 4H and $-2.0$ for 6H. Suppose each total energy carries an independent error of about $0.2$ meV. What are the couplings, and what may I do with them?

\section*{Answer}

\subsection*{Spins and the energy model}

A bilayer is one Si plane with its C partner, so it holds one Si--C pair per surface cell. Its lateral position is A, B or C, and successive positions must differ. Give each step from one bilayer to the next a spin: $s=+1$ for a step in the order A$\to$B$\to$C$\to$A, and $s=-1$ for a step in the reverse order. The four polytypes become
\begin{align*}
\text{3C (ABC)}&:\ +++ & \text{2H (AB)}&:\ +-\\
\text{4H (ABCB)}&:\ ++-- & \text{6H (ABCACB)}&:\ +++---
\end{align*}
each repeated periodically. In 4H, for instance, the steps are A$\to$B $(+)$, B$\to$C $(+)$, C$\to$B $(-)$ and B$\to$A $(-)$.

The model for the energy per bilayer is
\begin{equation}
E=E_0-J_1c_1-J_2c_2-J_3c_3,\qquad
c_n=\frac1N\sum_{i=1}^{N}s_is_{i+n},
\label{model}
\end{equation}
with $N$ the period of the spin sequence. It assumes that pair couplings beyond the third and products of four or more spins can be dropped; I return to this below. With this sign, $J_n>0$ favours equal spins at distance $n$. The spins are steps, not positions, so even $J_1$ involves three successive letters.

The constant $E_0$ is the mean energy of a stacking whose spins are independent and equally often $+1$ and $-1$, because every $c_n$ then averages to zero. It is not the energy of an isolated bilayer.

The energies must come from the same method with the same energy zero, and they must be per bilayer. If yours are per atom, double them first; otherwise all the couplings come out half as large.

\subsection*{The coefficients}

For 3C every product is $+1$, so $c_1=c_2=c_3=1$. For 2H the spins alternate: odd distances give $-1$ and even distances $+1$, so $(c_1,c_2,c_3)=(-1,1,-1)$.

For 4H, go once around $++--$. The nearest-neighbour products are $+,-,+,-$, so $c_1=0$. At distance two every spin meets its opposite, so $c_2=-1$. At distance three the products are $-,+,-,+$, so $c_3=0$.

For 6H, go once around $+++---$:
\begin{align*}
n=1:&\quad +,+,-,+,+,- &&\Rightarrow\ c_1=(4-2)/6=1/3,\\
n=2:&\quad +,-,-,+,-,- &&\Rightarrow\ c_2=(2-4)/6=-1/3,\\
n=3:&\quad -,-,-,-,-,- &&\Rightarrow\ c_3=-1.
\end{align*}
Inserting these averages in (\ref{model}) gives
\begin{align}
E_{3C}&=E_0-J_1-J_2-J_3, \label{c3}\\
E_{2H}&=E_0+J_1-J_2+J_3, \label{h2}\\
E_{4H}&=E_0+J_2, \label{h4}\\
E_{6H}&=E_0-\tfrac13J_1+\tfrac13J_2+J_3. \label{h6}
\end{align}
The determinant of this system is $16/3$. It is nonzero, so the solution is unique.

\subsection*{Solving the system}

Add (\ref{c3}) and (\ref{h2}). The odd couplings cancel, and half the sum is
\begin{equation*}
E_0-J_2=\tfrac12(E_{3C}+E_{2H}).
\end{equation*}
Equation (\ref{h4}) gives $E_0+J_2$. Half the sum and half the difference of the two are
\begin{align}
E_0&=\tfrac14(E_{3C}+E_{2H}+2E_{4H}), \label{e0}\\
J_2&=\tfrac14(-E_{3C}-E_{2H}+2E_{4H}). \label{j2}
\end{align}

Now subtract (\ref{c3}) from (\ref{h2}) and halve:
\begin{equation}
J_1+J_3=\tfrac12(E_{2H}-E_{3C}). \label{sum}
\end{equation}
A second relation between $J_1$ and $J_3$ comes from (\ref{h6}):
\begin{equation}
J_3-\tfrac13J_1=E_{6H}-\left(E_0+\tfrac13J_2\right). \label{diff}
\end{equation}
The bracket is known from (\ref{e0}) and (\ref{j2}):
\begin{align*}
E_0+\tfrac13J_2
&=\tfrac1{12}\left[3E_{3C}+3E_{2H}+6E_{4H}-E_{3C}-E_{2H}+2E_{4H}\right]\\
&=\tfrac16(E_{3C}+E_{2H}+4E_{4H}).
\end{align*}
Subtracting (\ref{diff}) from (\ref{sum}) removes $J_3$:
\begin{align*}
\tfrac43J_1&=\tfrac12(E_{2H}-E_{3C})-E_{6H}+\tfrac16(E_{3C}+E_{2H}+4E_{4H})\\
&=\tfrac13(-E_{3C}+2E_{2H}+2E_{4H}-3E_{6H}).
\end{align*}
Multiply by $3/4$, and then use (\ref{sum}) again for $J_3$:
\begin{align}
J_1&=\tfrac14(-E_{3C}+2E_{2H}+2E_{4H}-3E_{6H}), \label{j1}\\
J_3&=\tfrac14\left[2E_{2H}-2E_{3C}+E_{3C}-2E_{2H}-2E_{4H}+3E_{6H}\right]\nonumber\\
&=\tfrac14(-E_{3C}-2E_{4H}+3E_{6H}). \label{j3}
\end{align}
The coefficients sum to zero in each $J_n$ and to one in $E_0$. A common shift of all four energies therefore moves $E_0$ alone, which is why energies relative to 3C are sufficient.

\subsection*{Your numbers}

In meV per bilayer,
\begin{align*}
E_0&=(0+6.0-4.8)/4=0.3, & J_1&=(0+12.0-4.8+6.0)/4=3.3,\\
J_2&=(0-6.0-4.8)/4=-2.7, & J_3&=(0+4.8-6.0)/4=-0.3.
\end{align*}
Equation (\ref{h6}), the one most easily miscounted, gives back $0.3-1.1-0.9-0.3=-2.0$, as it should.

Two limits show what the numbers measure. If $J_1$ were the only coupling, 4H would lie midway between 3C and 2H, at $+3.0$. It lies at $-2.4$, and (\ref{j2}) says that $J_2$ is half of this displacement: $-5.4/2=-2.7$. If $J_3$ vanished, (\ref{j3}) would require
\begin{equation*}
E_{6H}=\tfrac13(E_{3C}+2E_{4H})=-1.6 .
\end{equation*}
Your value is $0.4$ lower, and $J_3$ is three quarters of that difference, $-0.3$. So $J_3$ rests on a few tenths of a meV.

\subsection*{Is $J_3$ significant?}

For independent errors of size $\delta$ in the four total energies, including 3C, the rms error of each result is $\delta$ times the root sum of squares of its coefficients:
\begin{align*}
\Delta E_0=\Delta J_2&=\tfrac{\sqrt6}{4}\,\delta=0.12\ \text{meV},\\
\Delta J_1&=\tfrac{\sqrt{18}}4\,\delta=0.21\ \text{meV},\\
\Delta J_3&=\tfrac{\sqrt{14}}4\,\delta=0.19\ \text{meV}
\end{align*}
for $\delta=0.2$ meV. If no error exceeds $\delta$ but the signs conspire, the sum of absolute coefficients applies instead. The largest errors are then $0.2$ meV for $E_0$ and $J_2$, $0.4$ meV for $J_1$ and $0.3$ meV for $J_3$.

Hence $J_1$ and $J_2$ are well determined within the model, while $J_3=-0.3\pm0.2$ meV is only 1.6 standard errors from zero, too few to establish that it is nonzero. An error common to all four energies cancels from the couplings. All four polytypes fit in a hexagonal cell of twelve bilayers, so you can use the same $k$-point mesh for each in cells of nearly equal size. This treats the sampling alike, though it does not guarantee that the remaining errors are equal. Relax the cell shape of each polytype, however. The height-to-width ratio of 2H is about half a per cent larger than that of 3C, and a rough elastic estimate gives a cost of $0.5$ meV per bilayer for forcing the 3C shape on 2H. That is more than your assumed error.

\subsection*{What the perfect fit does not show}

Four equations with a nonzero determinant reproduce any four energies, so the perfect fit is no evidence for the model. Any omitted term is absorbed into the four fitted parameters without misfit, and one can work out where it goes. As examples, add a four-spin term and a fourth-neighbour coupling,
\begin{equation*}
-Kq_4-J_4c_4,\qquad q_4=\frac1N\sum_i s_is_{i+1}s_{i+2}s_{i+3}.
\end{equation*}
Direct counting gives $q_4=c_4=1$ for 3C, 2H and 4H, and $q_4=c_4=-1/3$ for 6H. On all four these values equal $1-c_1+c_3$; for 6H, $1-1/3-1=-1/3$. With $X=K+J_4$, the added energy on these polytypes is therefore
\begin{equation*}
-X(1-c_1+c_3)=-X+Xc_1-Xc_3 .
\end{equation*}
Comparison with (\ref{model}) shows that the inversion returns
\begin{equation}
E_0-X,\qquad J_1-X,\qquad J_2,\qquad J_3+X
\label{alias}
\end{equation}
in place of the true parameters, with no misfit. Only $J_2$ is immune to these two terms. An assumed $K=0.1$ meV lowers the recovered $J_1$ by $0.1$ meV and raises the recovered $J_3$ by the same amount. That is a small change in $J_1=3.3$ meV but a third of your $J_3$.

\subsection*{Which further polytype would help}

The choice matters. For four successive spins, consider
\begin{equation*}
(1-s_2s_3)(1+s_1s_4)=1-s_2s_3+s_1s_4-s_1s_2s_3s_4 .
\end{equation*}
Its average over the stacking is $1-c_1+c_3-q_4$. The product is zero unless $s_2\ne s_3$ and $s_1=s_4$, when it is $4$. The first condition puts a boundary between two bands of equal spin in the middle. The second then makes one of the adjoining bands a single spin and the other longer: if $s_1=s_2$, then $s_4\neq s_3$, so spin 3 stands alone; if $s_1=s_3$, spin 2 stands alone. Thus
\begin{equation}
1-c_1+c_3-q_4=4f,
\label{band}
\end{equation}
where $f$ is the number per bilayer of boundaries between a band of length one and a longer band. A polytype with $f=0$ can't separate $K$ from the fitted parameters.

\textbf{15R} repeats $+++--$, so $f=0$. It has $c_1=c_4=1/5$ and $c_2=c_3=-3/5$, hence $1-c_1+c_3=1/5=c_4$, and $J_4$ stays hidden as well. Its predicted energy is
\begin{equation*}
E_{15R}=E_0-\tfrac15J_1+\tfrac35J_2+\tfrac35J_3
=\tfrac15(2E_{4H}+3E_{6H})=-2.16\ \text{meV}.
\end{equation*}
The second form follows on inserting (\ref{e0})--(\ref{j3}); the 3C and 2H energies cancel. A calculated 15R energy that agrees with this value is a check on some other omitted terms, such as a fifth-neighbour coupling, but not on $K$ or $J_4$.

\textbf{9R} repeats $++-$. Both boundaries in each three bilayers join a single spin to a pair, so $f=2/3$ and $K$ shifts the true energy from the prediction by $4fK=8K/3$. With $c_1=c_2=c_4=-1/3$ and $c_3=1$, the shift from $J_4$ is $(1-c_1+c_3-c_4)J_4=8J_4/3$. The prediction is
\begin{equation*}
E_{9R}=E_0+\tfrac13J_1+\tfrac13J_2-J_3=0.3+1.1-0.9+0.3=0.8\ \text{meV}.
\end{equation*}

\textbf{8H}, taken as $++++----$, has $f=0$, $c_1=1/2$, $c_2=0$, $c_3=-1/2$ and $c_4=-1$. It is shifted by $(1-\tfrac12-\tfrac12+1)J_4=J_4$ from the prediction $0.3-1.65-0.15=-1.5$ meV.

If these are the only omitted terms, 8H gives $J_4$ and 9R then gives $K$. The energies must be good enough, however. Inserting the solution, $E_{9R}=(E_{3C}+E_{2H}+4E_{4H}-3E_{6H})/3$, so the prediction has an rms error $\delta\sqrt{27}/3=\sqrt3\,\delta$. Adding the error $\delta$ of the new 9R energy in quadrature gives $2\delta=0.4$ meV. The shift from $K=0.1$ meV is $0.27$ meV and would be lost in it. If $J_4$ must also be taken from 8H, its error enters too, and the rms error of $K$ itself is about $0.33$ meV.

\subsection*{Two uses of the couplings}

\textbf{The lowest stacking.} In a range-three model, describe a stacking by its successive groups of three spins. There are eight such groups. Adding one spin moves from one group to the next, and the four spins involved fix the energy of that move. A periodic stacking is a closed path. Whenever a path visits a group twice, it can be cut there into two shorter closed paths, so its energy per bilayer is a weighted mean over paths that visit no group twice. These have at most eight moves, so searching all periods up to eight finds the minimum over all periodic stackings. For your couplings it is $-2.4$ meV per bilayer, with bands of length two: 4H. This is a property of your trial energies and of the truncated model, and 15R lies only $0.24$ meV higher.

\textbf{A stacking fault in 3C.} Removing one bilayer from $\ldots$ABCABC$\ldots$ creates an intrinsic fault, for example $\ldots$ABCBCABC$\ldots$, with one reversed spin at the step C$\to$B. For each $n$, that spin enters two products. Each changes from $+1$ to $-1$ and costs $2J_n$, so the fault energy per surface cell is
\begin{equation}
\gamma=4(J_1+J_2+J_3)=4(3.3-2.7-0.3)=1.2\ \text{meV}.
\label{fault}
\end{equation}
With a rough in-plane lattice constant $a=0.308$ nm, the cell area is $\sqrt3a^2/2=0.0822$ nm$^2$ and $\gamma$ is about $2.3$ mJ/m$^2$.

This number is fragile because it is a small difference of larger couplings. By (\ref{c3}), $J_1+J_2+J_3=E_0-E_{3C}$, so $\gamma=E_{2H}+2E_{4H}-3E_{3C}$, and its rms error is $\sqrt{14}\,\delta=0.75$ meV. The omitted terms add $8K+4J_4$: the reversed spin enters four four-spin products and two fourth-neighbour products. The sum $J_1+J_2+J_3$ is itself unaffected by (\ref{alias}), so nothing compensates this addition. With $K=0.1$ meV and $J_4=0$, the fault costs $2.0$ meV instead of $1.2$; with $K=-0.15$ meV, it costs nothing. The couplings thus say that the fault energy is small, but they do not securely fix its sign.

\subsection*{How this relates to real SiC}

Energy differences of a few meV per Si--C pair are the right rough scale for SiC, but your values are trial inputs, and their order should not be read as a calculated or measured result. One omission that matters for crystal growth is temperature. Take a rough growth temperature of $2500$ K, where $k_BT=215$ meV, and represent the six vibrational modes per pair by a single rough quantum $\hbar\omega=80$ meV. Differentiating the oscillator free energy gives
\begin{equation*}
\frac{\partial F}{\partial\ln\omega}
=6\,\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2k_BT}
\simeq1300\ \text{meV per bilayer}.
\end{equation*}
Your 6H lies $0.40$ meV above 4H. If its phonon frequencies were uniformly lower by $0.40/1300$, or $0.03$ per cent, the two free energies would be equal. The static couplings therefore can't decide by themselves which of the two is stable at that temperature. Growth kinetics, the seed crystal and impurities also influence which polytype appears, and none of them is in (\ref{model}).

For your data I would quote $J_1=3.3\pm0.2$, $J_2=-2.7\pm0.1$ and $J_3=-0.3\pm0.2$ meV, and state that $J_1$ and $J_3$ also contain $K$ and $J_4$. The numerical output below lists the main values used here.

\section*{Table of computed values}
\begin{verbatim}
3C: c1, c2, c3, c4 = 1, 1, 1, 1; q4 = 1
2H: c1, c2, c3, c4 = -1, 1, -1, 1; q4 = 1
4H: c1, c2, c3, c4 = 0, -1, 0, 1; q4 = 1
6H: c1, c2, c3, c4 = 1/3, -1/3, -1, -1/3; q4 = -1/3
determinant of the system = 16/3
condition number of the system = 3.08
input E(3C) - E(3C) = 0.0 meV/bilayer
input E(2H) - E(3C) = 6.0 meV/bilayer
input E(4H) - E(3C) = -2.4 meV/bilayer
input E(6H) - E(3C) = -2.0 meV/bilayer
assumed error of each energy = 0.2 meV/bilayer
E0 = 0.300 meV, rms error 0.122 meV, worst error 0.200 meV
J1 = 3.300 meV, rms error 0.212 meV, worst error 0.400 meV
J2 = -2.700 meV, rms error 0.122 meV, worst error 0.200 meV
J3 = -0.300 meV, rms error 0.187 meV, worst error 0.300 meV
15R: c1, c2, c3, c4 = 1/5, -3/5, -3/5, 1/5; q4 = 1/5
predicted E(15R) = -2.160 meV/bilayer
9R: c1, c2, c3, c4 = -1/3, -1/3, 1, -1/3; q4 = -1/3
predicted E(9R) = 0.800 meV/bilayer
8H: c1, c2, c3, c4 = 1/2, 0, -1/2, -1; q4 = 0
predicted E(8H) = -1.500 meV/bilayer
lowest energy over all stackings = -2.400 meV/bilayer
band lengths of the lowest stacking = [2, 2]
rough in-plane lattice constant = 0.308 nm
area of the surface cell = 0.0822 nm^2
3C intrinsic fault energy = 1.200 meV/cell
3C intrinsic fault energy = 2.34 mJ/m^2
assumed four-spin term K = 0.1 meV
shift of recovered J1 by K = -0.100 meV
shift of recovered J3 by K = 0.100 meV
change of 3C fault energy by K = 0.800 meV/cell
rough growth temperature = 2500 K
kT at that temperature = 215.4 meV
rough phonon quantum = 80 meV
free-energy slope per unit ln(frequency) = 1307 meV/bilayer
energy gap E(6H) - E(4H) = 0.40 meV/bilayer
frequency difference that cancels the gap = 0.031 percent
\end{verbatim}
